# Parratt recursion for X-ray reflectivity of a growing film

## A film that cannot be seen

Let a flat crystal grow by adding its own material, while an X-ray beam strikes it at a fixed grazing angle $\theta$ and the specular reflectivity $R$ is recorded. The new material has the refractive index of the old, so there is no buried interface. As long as the surface stays flat, the beam meets one surface however thick the deposit, and $R$ stays constant.

Now let the deposit differ from the substrate. A second wave returns from the buried interface, having crossed the film twice. If $k_1$ is the wave number normal to the surface inside the film, its phase advances by $2k_1d$ as the thickness $d$ grows. Above the critical angles of both film and substrate the two waves alternately reinforce and oppose each other, and $R$ oscillates during deposition until absorption extinguishes the buried wave.

The numerical task is to follow $R$ frame by frame, with all internal reflections included, above or below the critical angle, and on top of any buried stack. The Parratt recursion does this. During growth most of its work need not be repeated.

## Model and conventions

Fields vary in time as $e^{-i\omega t}$, and $z$ points into the sample. Each medium is homogeneous, with index $n=1-\delta+i\beta$. Interfaces are flat, the beam is coherent across the film, and the substrate is so thick that nothing returns from its back face. Medium 0 is vacuum, 1 the film and 2 the substrate.

For s polarization the electric field is parallel to the surface and has the form $\psi(z)e^{iKx\cos\theta}$, with $K=2\pi/\lambda$. The factor in $x$ is common to all media, because the interfaces are uniform along $x$. The wave equation becomes
$$\psi''+k_j^2\psi=0,\qquad k_j=K\sqrt{n_j^2-\cos^2\theta}=K\sqrt{\sin^2\theta+\chi_j},$$
$$\chi_j=n_j^2-1=-2(\delta_j-i\beta_j)+(\delta_j-i\beta_j)^2 .$$
The root with $\mathrm{Im}\,k_j>0$ is taken, so that $e^{ik_jz}$ decays into the material. If $k_j$ is real, the positive root is taken, so that $e^{ik_jz}$ travels downwards. Working with $\chi$ avoids subtracting $\cos^2\theta$ from $n^2$, two numbers close to 1.

Away from absorption edges, and at small momentum transfer where each atom scatters nearly as its full electron number,
$$\delta\simeq\frac{r_e\lambda^2n_e}{2\pi},\qquad \beta=\frac{\lambda}{4\pi L},$$
with $r_e$ the classical electron radius and $n_e$ the electron density. The second relation follows from the intensity decay $|e^{inKz}|^2=e^{-2K\beta z}=e^{-z/L}$, which defines the attenuation length $L$.

## The recursion

Continuity of the tangential electric and magnetic fields makes $\psi$ and $\psi'$ continuous. In layer $j$, at its lower boundary, let $D$ be the amplitude of the downward wave, $U$ that of the upward wave, and $X_j=U/D$. Just below the boundary let the amplitudes be $D'$ and $U'$, with $Y_{j+1}=U'/D'$. Then
$$D+U=D'+U',\qquad k_j(D-U)=k_{j+1}(D'-U').$$
Dividing the second equation by the first gives
$$k_j\frac{1-X_j}{1+X_j}=k_{j+1}\frac{1-Y_{j+1}}{1+Y_{j+1}}.$$
Solving for $X_j$ and collecting the terms in $Y_{j+1}$,
$$X_j=\frac{k_j(1+Y_{j+1})-k_{j+1}(1-Y_{j+1})}{k_j(1+Y_{j+1})+k_{j+1}(1-Y_{j+1})}
=\frac{(k_j-k_{j+1})+(k_j+k_{j+1})Y_{j+1}}{(k_j+k_{j+1})+(k_j-k_{j+1})Y_{j+1}} .$$
Division by $k_j+k_{j+1}$ yields
$$X_j=\frac{r_{j,j+1}+Y_{j+1}}{1+r_{j,j+1}Y_{j+1}},\qquad r_{ij}=\frac{k_i-k_j}{k_i+k_j}. \tag{1}$$
With $Y_{j+1}=0$ this is the reflection amplitude of a single interface.

From the top of layer $j$ to its bottom the downward wave gains $e^{ik_jd_j}$. From bottom to top the upward wave gains the same factor. Hence the ratio at the top is
$$Y_j=X_je^{2ik_jd_j}. \tag{2}$$
The recursion starts with $Y=0$ in the substrate and ends with $r=X_0$ in the vacuum, where $R=|r|^2$.

### Updating the thickness

Deposition adds material at the top. Everything below the growing layer is unchanged, and so is $X_1$ at its lower boundary. Growth by $\Delta d=F\tau$, with rate $F$ and frame time $\tau$, changes (2) into
$$Y_1\leftarrow Y_1e^{2ik_1\Delta d},\qquad r=\frac{r_{01}+Y_1}{1+r_{01}Y_1}. \tag{3}$$
The algorithm is:

1. Run (1) and (2) once through the buried stack to obtain $X_1$, and set $Y_1=X_1$.
2. Compute $e^{2ik_1\Delta d}$ and $r_{01}$ once.
3. For each frame, multiply $Y_1$ by the stored factor and evaluate $r$.
4. If a new material $c$ is deposited, keep the last $Y_1$, form $X_c=(r_{c1}+Y_1)/(1+r_{c1}Y_1)$, and continue with $Y_c=X_c$, the factor $e^{2ik_c\Delta d}$ and the surface coefficient $r_{0c}$ in place of $r_{01}$.

The cost per frame does not depend on the number of buried layers. The amplitude $r$ refers to the moving top surface. Referring it to a plane fixed in the laboratory multiplies it by a phase, since $k_0$ is real, and leaves $R$ unchanged.

## The single-film formula

For one film, $X_1=r_{12}$. An independent derivation carries the field itself upwards. Set $\psi(d)=1$ at the film's lower boundary. The substrate contains a downward wave alone, so $\psi'(d)=ik_2$. The solution in the film with these values is
$$\psi(z)=\cos k_1(z-d)+\frac{ik_2}{k_1}\sin k_1(z-d).$$
At the surface, with $\varphi=k_1d$,
$$\psi(0)=\cos\varphi-\frac{ik_2}{k_1}\sin\varphi,\qquad \psi'(0)=k_1\sin\varphi+ik_2\cos\varphi .$$
In vacuum $\psi\propto e^{ik_0z}+re^{-ik_0z}$, hence $\psi'(0)/\psi(0)=ik_0(1-r)/(1+r)$ and
$$r=\frac{ik_0\psi(0)-\psi'(0)}{ik_0\psi(0)+\psi'(0)}.$$
Inserting the surface values and dividing numerator and denominator by $i$,
$$r(d)=\frac{(k_0-k_2)\cos\varphi-i\left(\dfrac{k_0k_2}{k_1}-k_1\right)\sin\varphi}{(k_0+k_2)\cos\varphi-i\left(\dfrac{k_0k_2}{k_1}+k_1\right)\sin\varphi}. \tag{4}$$

The same result follows from counting bounces. Put $Y=r_{12}e^{2ik_1d}$. The surface reflects $r_{01}$ from outside and $-r_{01}$ from inside. Its transmission amplitudes are $2k_0/(k_0+k_1)$ and $2k_1/(k_0+k_1)$, whose product is $1-r_{01}^2$. For $|r_{01}Y|<1$,
$$r=r_{01}+(1-r_{01}^2)Y\sum_{m=0}^{\infty}(-r_{01}Y)^m
=r_{01}+\frac{(1-r_{01}^2)Y}{1+r_{01}Y}=\frac{r_{01}+Y}{1+r_{01}Y},$$
which is (3).

The two forms have different numerical weaknesses. In a thick absorbing film the sine and cosine in (4) grow as $e^{d\,\mathrm{Im}\,k_1}$ and eventually overflow, whereas the exponential in (3) never exceeds 1 in modulus. At $k_1=0$, the critical angle of a lossless film, $r_{01}=1$ and $r_{12}=-1$, so (3) becomes $0/0$, and very close to this point it loses digits by cancellation. Formula (4) keeps its accuracy there. At $k_1=0$ itself the quotient $\sin\varphi/k_1$ must be replaced by its limit $d$, while $k_1\sin\varphi\to0$:
$$r\to\frac{k_0-k_2-ik_0k_2d}{k_0+k_2-ik_0k_2d}.$$

## The zero-thickness limit

At $d=0$ the film must disappear from the answer, although $k_1$ still appears in the recursion. From (3),
$$r(0)=\frac{r_{01}+r_{12}}{1+r_{01}r_{12}}.$$
Multiply numerator and denominator by $(k_0+k_1)(k_1+k_2)$. They become
$$(k_0-k_1)(k_1+k_2)+(k_1-k_2)(k_0+k_1)=2k_1(k_0-k_2),$$
$$(k_0+k_1)(k_1+k_2)+(k_0-k_1)(k_1-k_2)=2k_1(k_0+k_2),$$
the other products cancelling in pairs. Thus $r(0)=(k_0-k_2)/(k_0+k_2)=r_{02}$, the bare substrate, for any film material with $k_1\ne0$. A wrong sign in one Fresnel coefficient would spoil this cancellation. The limit does not examine the phase factor, however, which equals 1 at $d=0$.

The first derivative does. To first order in $d$, the numerator and denominator of (4) are
$$N=(k_0-k_2)-i(k_0k_2-k_1^2)d,\qquad M=(k_0+k_2)-i(k_0k_2+k_1^2)d .$$
In $N'M-NM'$ at $d=0$ the terms are
$$-i(k_0k_2-k_1^2)(k_0+k_2)+i(k_0k_2+k_1^2)(k_0-k_2)=2ik_0(k_1^2-k_2^2).$$
Therefore
$$\left.\frac{dr}{dd}\right|_0=\frac{2ik_0(k_1^2-k_2^2)}{(k_0+k_2)^2},\qquad
\left.\frac{dR}{dd}\right|_0=2\,\mathrm{Re}\left(r_{02}^*\left.\frac{dr}{dd}\right|_0\right). \tag{5}$$
Without absorption and above both critical angles, $r_{02}$ is real and the derivative of $r$ is imaginary. The reflectivity then has zero initial slope: the first deposit changes the phase of $r$ at first order and $R$ at second order.

## Two regimes of growth

### Above both critical angles

Without absorption $r_{01}$, $r_{12}$ and $k_1$ are real. Taking the squared modulus of (3), with $c=2r_{01}r_{12}\cos2k_1d$,
$$R=\frac{r_{01}^2+r_{12}^2+c}{1+r_{01}^2r_{12}^2+c}. \tag{6}$$
The denominator minus the numerator is $(1-r_{01}^2)(1-r_{12}^2)>0$, so $R$ increases with $c$. For a film denser in electrons than its substrate, $k_1<k_2<k_0$. Then $r_{01}>0$ and $r_{12}<0$, and the bare substrate is a minimum of the oscillation.

The phase of $Y$ advances by $2\pi$ over the thickness
$$\Lambda=\frac{\pi}{\mathrm{Re}\,k_1}\simeq\frac{\lambda}{2\sqrt{\sin^2\theta-2\delta_1}} . \tag{7}$$
The approximation neglects absorption and terms of order $\delta_1^2$. Ignoring refraction as well would give the shorter value $\lambda/(2\sin\theta)$.

With weak absorption, the imaginary part of $k_1^2=K^2(\sin^2\theta+\chi_1)$ gives $\mathrm{Im}\,k_1\simeq K^2\beta_1/\mathrm{Re}\,k_1$. To first order in $Y$,
$$R\simeq|r_{01}|^2+2\,\mathrm{Re}\left[r_{01}^*(1-r_{01}^2)Y\right],$$
so the swing decays as $e^{-2d\,\mathrm{Im}\,k_1}$ and $R$ approaches $|r_{01}|^2$, the value for bulk film material.

### Between the critical angles

Let $\theta$ lie below the film's critical angle but above the substrate's, and neglect absorption in both. Then $k_1=i\kappa$ with $\kappa>0$, and $k_2$ is real. Write $C=\cosh\kappa d$, $S=\sinh\kappa d$ and $x=k_0k_2/\kappa$. Since $\cos\varphi=C$ and $\sin\varphi=iS$, the numerator and denominator of (4) become
$$N=(k_0-k_2)C-i(x+\kappa)S,\qquad M=(k_0+k_2)C-i(x-\kappa)S .$$
Then
$$|M|^2-|N|^2=4k_0k_2C^2-4x\kappa S^2=4k_0k_2(C^2-S^2)=4k_0k_2,$$
$$1-R=\frac{4k_0k_2}{(k_0+k_2)^2C^2+(x-\kappa)^2S^2}.$$
The denominator increases with $d$, so $R$ rises monotonically towards 1. The wave tunnels through the film instead of oscillating in it, and there is no period from which to read a growth rate.

## Silver on calcium fluoride

Take 8 keV photons, $\lambda=0.15498$ nm, $\theta=1^\circ$, and silver deposited on CaF$_2$ at $F=0.05$ nm/s. Rough lattice constants of 0.409 and 0.546 nm give electron densities of 2748 and 934 nm$^{-3}$. Attenuation lengths are taken as 4000 and 30000 nm, also rough values. The digits below belong to these inputs, not to the real materials. With values closer to the tabulated ones (attenuation lengths of about 4400 and 32600 nm, slightly refined electron densities) the damping constant and the initial slope shrink by 8 to 9%, the bare and peak reflectivities and the value at $0.35^\circ$ move by 1 to 3%, and the period moves by less than 0.1%. For silver,
$$\beta_1=\frac{0.15498}{4\pi\times4000}=3.08\times10^{-6},\qquad \delta_1=2.96\times10^{-5};$$
for the substrate $\delta_2=1.01\times10^{-5}$. The critical angles are $0.441^\circ$ and $0.257^\circ$, so the beam is above both. The normal wave numbers, in nm$^{-1}$, are
$$k_0=0.7076,\quad k_1=0.6351+0.0080i,\quad k_2=0.6838+0.0010i .$$

**Start.** The bare substrate has $R=2.92\times10^{-4}$. Equation (5) gives an initial slope of $-1.54\times10^{-4}$ nm$^{-1}$, negative because of absorption in the film. One (111) layer, 0.236 nm thick, would change $R$ by $-0.36\times10^{-4}$ at this slope. The full calculation gives $4.37\times10^{-4}$, a rise of 50%: curvature has already overtaken the linear term.

**First maximum.** The moduli are $|r_{01}|=0.0543$ and $|r_{12}|=0.0373$. At the computed maximum, $d=2.48$ nm, absorption reduces the second to $0.0373\,e^{-0.01596\times2.48}=0.0358$. The two waves are nearly in phase, so
$$R\simeq\left(\frac{0.0543+0.0358}{1+0.0543\times0.0358}\right)^2=8.1\times10^{-3},$$
in agreement with the computed $8.08\times10^{-3}$. This is 28 times the bare-substrate value. The next minimum, $3.95\times10^{-4}$ at 4.97 nm, is higher than the start, because the weakened buried wave cancels less of the surface wave.

**Period.** Equation (7) gives $\Lambda=\pi/0.6351=4.946$ nm, or 98.9 s. The mean spacing of the first ten computed maxima is 4.947 nm. Without refraction the period would be taken as 4.440 nm, and the inferred rate would be $4.440/98.9=0.0449$ nm/s, which is 10% below the true rate. The error comes from the factor $\sqrt{1-2\delta_1/\sin^2\theta}$ and shrinks at larger angles.

**Damping.** The predicted decay constant is $2\,\mathrm{Im}\,k_1=0.01596$ nm$^{-1}$. Comparing the fourth and thirteenth oscillations, each measured from its peak to the mean of the adjacent minima, with peaks and minima placed at odd and even multiples of $\Lambda/2$, gives 0.01594 nm$^{-1}$. The thick-film limit is $R=2.94\times10^{-3}$.

**Lower angle.** At $0.35^\circ$, between the critical angles, $R$ is 0.037 for the bare substrate and 0.765 under 20 nm of silver, with absorption included. Absorption modifies the lossless picture: $R$ first dips by about 1% within the first 0.1 nm and then levels off near this value, the thick-film limit, instead of approaching 1. Closer to the film's critical angle it overshoots its limit slightly, by about 2% at $0.42^\circ$.

## Error analysis

### Rounding

Let $u\approx1.1\times10^{-16}$ be the unit roundoff of double precision. Each update multiplies $Y_1$ by a stored factor that is itself slightly wrong, and the multiplication adds its own rounding. After $n$ frames the relative errors add, to first order, to at most
$$\frac{|\delta Y_1|}{|Y_1|}\lesssim nCu,$$
with $C$ of a few units. The surface composition passes this on as
$$\delta r=\frac{1-r_{01}^2}{(1+r_{01}Y_1)^2}\,\delta Y_1,$$
whose prefactor is close to 1 here. With $n=240$, $C=5$ and $|Y_1|\le0.038$, the estimate is $5\times10^{-15}$. The largest observed difference in $r$ between repeated updating and a fresh recursion, over growth to 60 nm, is $4.6\times10^{-16}$. Recomputing the phase from the total thickness is therefore unnecessary in this run.

### Correctness of the solution

Agreement between algebraic forms does not show that the wave equation has been solved. The equation was therefore also integrated numerically from substrate to surface, at five angles from $0.2^\circ$ to $2^\circ$ and thicknesses of 0.7, 7 and 23 nm. The largest difference in $r$ from the recursion is $5.4\times10^{-12}$. Over the same cases the recursion and (4) differ by at most $3.1\times10^{-16}$, and the zero-thickness limit holds to $1.6\times10^{-16}$. A second material with $\delta=10^{-5}$ and $\beta=10^{-6}$, grown on 10 nm of silver by step 4 of the algorithm, agrees with the integrated wave equation to $2.4\times10^{-12}$.

### Thickness and exposure

An error $\delta d$ in thickness gives $\delta Y_1=2ik_1Y_1\delta d$. If the growth rate has relative error $\epsilon$, then $\delta d=\epsilon d$, and the phase error $2\epsilon d\,\mathrm{Re}\,k_1$ accumulates. For $\epsilon=1\%$ at 60 nm it is $2\times0.635\times60\times0.01=0.76$ rad. This error is far larger than rounding, and it is also the sensitivity that lets the oscillation calibrate the rate.

A detector averages over the thickness $\Delta d$ grown during an exposure. Averaging $\cos(2k_1d+\alpha)$ over that interval, for real $k_1$, multiplies it by
$$\frac{\sin k_1\Delta d}{k_1\Delta d}\simeq1-\frac{(k_1\Delta d)^2}{6}.$$
For 5 s frames $\Delta d=0.25$ nm and the reduction is $(0.159)^2/6=0.42\%$ of the oscillation amplitude, or 0.21% of the peak-to-peak swing. Direct averaging gives 0.22%.

### The model beside a real film

The remaining errors lie in the physical description. Each percentage below is the largest change in $R$ during the fifth oscillation, divided by that oscillation's swing of $5.7\times10^{-3}$. Other inputs are held fixed. The list is not complete: a roughness of 0.5 nm rms at the buried interface, for example, would by itself change $R$ by about 14% of the swing.

| Change in the model | Effect |
|---|---:|
| top-surface roughness 0.5 nm rms | 28% |
| top-surface roughness 1.0 nm rms | 72% |
| one electron fewer per Ag atom | 7.5% |
| absorption 10% higher | 2.2% |
| beam divergence, uniform over $\pm0.01^\circ$ | 1.2% |
| discrete atomic planes, complete layers only, first plane half a layer spacing above a continuous substrate (1.6% if that distance changes by 0.03 nm) | 1.0% |
| p instead of s polarization | 0.12% |

Roughness was represented by an error-function density profile cut into thin slices, each treated as a layer in the recursion. Halving the slice width at 0.5 nm roughness shifts the result by 0.015% of the swing. A cheaper approximation is the Névot–Croce factor, which replaces $r_{01}$ by $r_{01}e^{-2k_0k_1\sigma^2}$, with $\sigma$ the rms roughness. For $\sigma=0.5$ nm the factor is about 0.80, and the resulting curve lies within 0.3% of the swing from the sliced one.

The assumption of a flat, closed film is doubtful at the start. Silver wets fluoride surfaces poorly and tends to gather into islands. Suppose 2 nm of deposited silver forms islands 4 nm high covering half the surface, irregularly arranged with a lateral spacing of 100 nm or less, well within the coherence length of the beam. At this angle the beam then sees, to a good approximation, a 4 nm layer of half the density. The approximation fails when the spacing approaches a micrometre, and for long ridges parallel to the beam it fails at much smaller spacings. The model gives $R=5.1\times10^{-4}$, against $7.4\times10^{-3}$ for a smooth 2 nm film, a factor of 14.

Most of this drop comes from the smaller interface amplitudes. Half the density gives $k_1\simeq0.672$ nm$^{-1}$ and amplitudes of about 0.026 and $-0.009$, which limit even the maximum to about $1.2\times10^{-3}$, a sixth of the smooth-film value. The phase accounts for the rest: by (7) the period is 4.7 nm, so the 4 nm layer is already approaching a minimum.

For a film that begins as islands, the early part of the curve therefore cannot be converted to thickness with the flat-film formula. The spacing of later maxima is a safer measure of the rate, provided that the film has closed, its density is known, and the roughness no longer changes appreciably from one oscillation to the next. The numerical output below gives the reflectivity at selected times.

## Table of computed values

```
photon energy 8.0 keV, wavelength 0.15498 nm
grazing angle 1.00 deg, rate 0.050 nm/s
frame 5.0 s, thickness step 0.250 nm, frames 240
lattice constants Ag 0.409, CaF2 0.546 nm
attenuation lengths Ag 4000, CaF2 30000 nm
electron density Ag 2747.8 nm^-3
electron density CaF2 933.8 nm^-3
Ag delta 2.9600e-05, beta 3.0832e-06
CaF2 delta 1.0059e-05, beta 4.1110e-07
critical angles Ag 0.4408, CaF2 0.2570 deg
k0 0.70755 nm^-1
k1 0.63513 + 0.00798 i nm^-1
k2 0.68379 + 0.00099 i nm^-1
r01 0.05390-0.00626j, r12 -0.03685+0.00555j, r02 0.01708-0.00072j
R bare substrate 2.9228e-04
initial slope dR/dd -1.5381e-04 nm^-1
one Ag(111) layer 0.2361 nm: R 4.3722e-04
first maximum at 2.4819 nm: R 8.0836e-03
next minimum at 4.9693 nm: R 3.9495e-04
time    0 s, thickness  0.00 nm: R 2.9228e-04
time   25 s, thickness  1.25 nm: R 4.2166e-03
time   50 s, thickness  2.50 nm: R 8.0826e-03
time  100 s, thickness  5.00 nm: R 3.9779e-04
time  200 s, thickness 10.00 nm: R 5.2575e-04
time  400 s, thickness 20.00 nm: R 8.2440e-04
time  800 s, thickness 40.00 nm: R 1.4718e-03
time 1200 s, thickness 60.00 nm: R 2.0522e-03
thick-film limit R 2.9445e-03
period pi/Re k1 4.9464 nm = 98.93 s
mean spacing of 10 maxima 4.9468 nm
period without refraction 4.4401 nm
rate inferred without refraction 0.04488 nm/s
rate error without refraction -10.24 %
swing decay: measured 0.01594 nm^-1
swing decay: 2 Im k1 0.01596 nm^-1
at 0.35 deg: R bare 0.0366
at 0.35 deg: R at 20 nm 0.7648
max |r| error, recursion vs wave equation 5.4e-12
max |r| error, recursion vs film formula 3.1e-16
max |r| error, zero thickness 1.6e-16
max |r| error, frame updates 4.6e-16
max |r| error, second material 2.4e-12
fifth oscillation swing in R 5.7058e-03
neglected effects, % of that swing:
  roughness 0.5 nm 28.49 %
  roughness 1.0 nm 71.99 %
  slice width halved, shift 0.0147 %
  Nevot-Croce error at 0.5 nm 0.271 %
  atomic planes 0.986 %, width shift 0.0153 %
  divergence +-0.01 deg 1.23 %
  frame averaging 0.217 %
  p instead of s polarization 0.122 %
  one electron less per Ag atom 7.52 %
  absorption 10 % higher 2.22 %
2 nm deposited: R smooth 7.3828e-03
2 nm deposited: R half-covered 4 nm layer 5.1038e-04
```
